# Divergence of the irreducible vertex in the Hubbard and Falicov–Kimball atoms

## Statement

**Conventions.** Set $\hbar=k_B=1$ and $\beta=1/T$. The half-filled Hubbard atom is one orbital in grand-canonical equilibrium, with the chemical potential absorbed in

$$H=U\left(n_\uparrow-\tfrac12\right)\left(n_\downarrow-\tfrac12\right),\qquad U>0,\qquad h\equiv U/2 .$$

The Falicov–Kimball (FK) atom has the same Hamiltonian, but its $\downarrow$ particle is immobile and is coupled to no source. The conserved occupation $n_\downarrow$ puts the level of the $\uparrow$ electron at $\pm h$ with equal probability, as in a binary alloy.

Fermionic Matsubara frequencies $\nu$ are odd multiples of $\pi T$, and $D_\nu=\nu^2+h^2$. Averages of operators with time arguments are time ordered. Define

$$N_{\nu\sigma}=T\int_0^\beta\! d\tau_1\int_0^\beta\! d\tau_2\,e^{-i\nu(\tau_1-\tau_2)}c^\dagger_\sigma(\tau_1)c_\sigma(\tau_2),$$

$$G(\nu)=\langle N_{\nu\sigma}\rangle,\qquad \chi^{\nu\nu'}_{\sigma\sigma'}=\langle N_{\nu\sigma}N_{\nu'\sigma'}\rangle-G(\nu)G(\nu').$$

A source $\sum\Delta_\sigma(\nu)N_{\nu\sigma}$ in the action gives $\chi=-\delta G/\delta\Delta$. The charge and spin susceptibilities of the Hubbard atom are $\chi_{c,s}=\chi_{\uparrow\uparrow}\pm\chi_{\uparrow\downarrow}$, and that of the FK atom is $\chi_{\uparrow\uparrow}$. With the bubble $\chi_0^{\nu\nu'}=-G(\nu)^2\delta_{\nu\nu'}$, the Bethe–Salpeter equation defines the irreducible vertex $\Gamma$, and amputation defines the full vertex $F$:

$$\Gamma=\beta\left(\chi^{-1}-\chi_0^{-1}\right),\qquad \chi=\chi_0-T\chi_0F\chi_0 . \tag{1}$$

These are matrix equations in $\nu,\nu'$ at zero transferred frequency. In this convention $\Gamma_c=U$ to first order.

**Eigenvalues.** In both atoms $G(\nu)=-i\nu/D_\nu$. For each $\nu>0$, the antisymmetric vector with components $(\delta_{\nu',\nu}-\delta_{\nu',-\nu})/\sqrt2$ is an eigenvector of $\chi$, with eigenvalue

$$\lambda_\nu=\frac{\nu^2-mh^2}{D_\nu^2},\qquad m=\begin{cases}3&\text{Hubbard, charge,}\\ 1&\text{Falicov–Kimball,}\\ -1&\text{Hubbard, spin.}\end{cases} \tag{2}$$

The bubble has the eigenvalue $\nu^2/D_\nu^2$ on the same vector. By (1), the eigenvalues of the vertices are therefore

$$\Gamma^-_\nu=\frac{m\beta h^2D_\nu^2}{\nu^2(\nu^2-mh^2)},\qquad F^-_\nu=\frac{m\beta h^2D_\nu^2}{\nu^4}. \tag{3}$$

**Divergence.** For $m>0$ the eigenvalue $\lambda_\nu$ changes sign at $\nu=\sqrt m\,U/2$. The pair $\nu=\pm\pi T$ reaches this point at

$$T_{\rm H}=\frac{\sqrt3\,U}{2\pi}\quad\text{(Hubbard)},\qquad T_{\rm FK}=\frac{U}{2\pi}\quad\text{(Falicov–Kimball)}. \tag{4}$$

The pair $\pm(2n+1)\pi T$ reaches it at these temperatures divided by $2n+1$. With $T_*$ denoting either temperature in (4),

$$\Gamma^-_{\pi T}=\frac{F^-_{\pi T}}{1-T_*^2/T^2},$$

so $\Gamma$ has a simple pole. Every element of $F$ stays finite, because each element of $\chi$ is the integral of a bounded function over a finite domain and $G(\nu)\neq0$. At the pole, $F^-_{\pi T}$ equals $8\pi U/(3\sqrt3)$, or 4.84 times $U$, in the Hubbard atom and $2\pi U$ in the FK atom.

**Parquet consequence.** The fully irreducible vertex $\Lambda$ of the Hubbard atom also has a pole at $T_{\rm H}$. The parquet approximation, which replaces $\Lambda$ by the bare interaction, fails there.

**Example.** For a model of an isolated, half-filled dopant level in a semiconductor with an assumed $U$ of 0.1 eV, $T_{\rm H}$ is 320 K. The binary-alloy model with the same $U$ has $T_{\rm FK}$ equal to 185 K.

## First derivation: trace over states in imaginary time

### Parity and Majorana operators

The Hamiltonian is $H=hP/2$, where the parity $P=(1-2n_\uparrow)(1-2n_\downarrow)$ takes each of the values $\pm1$ on two states. Write $c_\uparrow=(\gamma_1+i\gamma_2)/2$ and $c_\downarrow=(\gamma_3+i\gamma_4)/2$, with $\{\gamma_a,\gamma_b\}=2\delta_{ab}$. Each $\gamma_a$ anticommutes with $P$, so $\gamma_a(\tau)=e^{hP\tau}\gamma_a$. Introduce

$$w(u)=\langle e^{hPu}\rangle=\frac{\cosh h(u-\beta/2)}{\cosh(\beta h/2)},\qquad W(u)=\frac{\sinh h(u-\beta/2)}{h\cosh(\beta h/2)},$$

so that $dW/du=w$. In each parity sector $n_\sigma$ averages to $1/2$, which gives $\langle c(\tau)c^\dagger(0)\rangle=w(\tau)/2$ for $0<\tau<\beta$. Direct integration yields

$$\int_0^\beta e^{i\nu u}w(u)\,du=\frac{2i\nu}{D_\nu},\qquad \int_0^\beta\cos(\nu u)\,W(u)\,du=-\frac{2}{D_\nu}. \tag{5}$$

The first integral gives $G=-i\nu/D_\nu$.

The particle–hole transformation $c_\sigma\leftrightarrow c_\sigma^\dagger$ leaves $H$ unchanged and sends $N_{\nu\sigma}$ to $-N_{-\nu\sigma}$. Hence $\chi^{\nu\nu'}=\chi^{-\nu,-\nu'}$, and $\chi$ does not mix even and odd functions of frequency. The odd block follows from the covariance of $A_{\nu\sigma}=N_{\nu\sigma}-N_{-\nu\sigma}$:

$$\langle A_{\nu\sigma}A_{\nu'\sigma'}\rangle_{\rm conn}=2\left(\chi_{\sigma\sigma'}^{\nu\nu'}-\chi_{\sigma\sigma'}^{\nu,-\nu'}\right). \tag{6}$$

Under time ordering, the terms of $c^\dagger(\tau_1)c(\tau_2)$ that mix two Majorana flavours are symmetric in $\tau_1,\tau_2$, and they drop out of $A_{\nu\sigma}$. Thus $A_{\nu\sigma}$ is the sum, over the two flavours of spin $\sigma$, of

$$A_{\nu a}=-\frac{iT}{2}\int_0^\beta\! d\tau\int_0^\beta\! dt\,\sin(\nu t)\,\gamma_a(\tau+t)\gamma_a(\tau).$$

### Two arcs on the time circle

Each bilinear marks an arc on the circle of circumference $\beta$. Take an arc of length $t$ with flavour $a$ and an arc of length $t'$ with flavour $b$. Moving all exponentials to the left in the ordered product gives $e^{hPL}$, where $L$ is the length covered by one arc but not by both. The remaining product of four Majorana operators is $\pm1$.

For $a\ne b$, the sign from restoring the operator order cancels the time-ordering sign, and the average is $w(L)$. For $a=b$ the operator product is $1$ and the time-ordering sign remains. The average is then $-w(L)$ if the ends of the arcs interlace, and $w(L)$ otherwise.

Let $K_\pm(t,t')$ be this average, further averaged over the relative position of the arcs. The upper sign refers to $a\neq b$ and the lower to $a=b$. For $t\le t'$ and $t+t'\le\beta$ there are three cases:

- The arcs are nested over a range $t'-t$ of positions, with $L=t'-t$.
- They are disjoint over a range $\beta-t-t'$, with $L=t+t'$.
- They interlace over two ranges of length $t$, in each of which $L$ runs linearly between these two values.

Adding the three contributions gives

$$\beta K_\pm=(t'-t)\,w(t'-t)+(\beta-t-t')\,w(t+t')\pm\left[W(t+t')-W(t'-t)\right].$$

The disconnected part is

$$w(t)w(t')=\frac{\cosh h(t'-t)+\cosh h(\beta-t-t')}{2\cosh^2(\beta h/2)}.$$

Subtract it, using $w(\beta-u)=w(u)$ and $W(\beta-u)=-W(u)$:

$$K_\pm-w(t)w(t')=T\left[\phi_\pm(|t-t'|)+\phi_\pm(|\beta-t-t'|)\right], \tag{7}$$

$$\phi_\pm(u)=u\,w(u)-\frac{\beta\cosh hu}{2\cosh^2(\beta h/2)}\mp W(u)=\frac{\partial(hW)}{\partial h}\mp W .$$

Both sides of (7) are invariant under $t\leftrightarrow t'$ and under $t\to\beta-t$, which exchanges the ends of an arc. Equation (7) therefore holds for all $t,t'$ between $0$ and $\beta$.

### Diagonalisation

Since $\phi_\pm(\beta-u)=-\phi_\pm(u)$, the function $\phi_\pm(|t-t'|)$ is an even, antiperiodic convolution kernel. It has the eigenfunctions $\sin\nu t$, and its eigenvalues are the cosine transforms of $\phi_\pm$. By (5) these are

$$\hat\phi_\pm=\frac{\partial}{\partial h}\left(-\frac{2h}{D_\nu}\right)\pm\frac{2}{D_\nu},\qquad \hat\phi_+=\frac{4h^2}{D_\nu^2},\qquad \hat\phi_-=-\frac{4\nu^2}{D_\nu^2}.$$

The two terms of (7) contribute equally, because $\sin\nu(\beta-t)=\sin\nu t$. For $\nu,\nu'>0$ the sines are orthogonal, with squared norm $\beta/2$, so

$$\langle A_{\nu a}A_{\nu'b}\rangle_{\rm conn}=-\frac14\hat\phi_\pm\,\delta_{\nu\nu'}=\frac{\delta_{\nu\nu'}}{D_\nu^2}\times\begin{cases}\nu^2,&a=b,\\-h^2,&a\ne b.\end{cases}$$

Equal spins supply two equal and two unequal pairs of flavours, and opposite spins supply four unequal pairs. By (6), the odd eigenvalues of $\chi_{\uparrow\uparrow}$ and $\chi_{\uparrow\downarrow}$ are $(\nu^2-h^2)/D_\nu^2$ and $-2h^2/D_\nu^2$. The first, the sum and the difference give the three cases of (2). In the charge response, $m$ counts the other flavours coupled to the source: three in the Hubbard atom and one in the FK atom.

## Second derivation: equations of motion

### A closed hierarchy

Let $x,y$ stand for any of the operators $c_\sigma,c_\sigma^\dagger$, and write $\tilde x=[x,H]$. From $\tilde c_\uparrow=U(n_\downarrow-\frac12)c_\uparrow$, its adjoint and their spin-reversed partners,

$$[\tilde x,H]=h^2x,\qquad \{\tilde x,\tilde y\}=-h^2\{x,y\}.$$

The mixed anticommutators are $\{\tilde c_\uparrow,c_\uparrow\}=0$ and

$$Q_0=\{\tilde c_\uparrow,c_\uparrow^\dagger\}=U\left(n_\downarrow-\tfrac12\right),\quad Q_1=\{\tilde c_\uparrow,c_\downarrow\}=Uc_\downarrow c_\uparrow,\quad Q_2=\{\tilde c_\uparrow,c_\downarrow^\dagger\}=-Uc_\downarrow^\dagger c_\uparrow .$$

Each $Q$ commutes with $H$ and has zero average.

Let $X$ be a product of operators $y_j(\tau_j)$. The time derivatives of $\langle x(\tau)X\rangle$ and $\langle\tilde x(\tau)X\rangle$ follow from $\partial_\tau x=-\tilde x$ and $\partial_\tau\tilde x=-h^2x$, together with the jumps at $\tau=\tau_j$. Transform both equations at a fermionic frequency $a$ and eliminate the second function:

$$D_a\int_0^\beta\! d\tau\,e^{ia\tau}\langle x(\tau)X\rangle=\sum_j(\pm)\,e^{ia\tau_j}\langle X_j\rangle . \tag{8}$$

In $X_j$ the factor $y_j$ is replaced by the anticommutator $\{iax+\tilde x,y_j\}$ if it is fermionic, and by the commutator $[iax+\tilde x,y_j]$ if it is bosonic. The sign is negative when an odd number of fermionic factors precede $y_j$ in $X$.

For $X=y(0)$, equation (8) gives the transform $ia\{x,y\}/D_a$, and hence $G=-i\nu/D_\nu$. For $X=\tilde y(0)$ it gives $-h^2\{x,y\}/D_a$.

Next take $X=y(\tau')Q(0)$ and transform in $\tau'$ at a fermionic frequency $b$. The contact with $y$ leaves a correlator of two conserved operators, which is constant in time. The contact with $Q$ leaves the two transforms just found, because the Jacobi identity gives $[\tilde x,Q]=[[x,Q],H]$. The three-point function is therefore

$$R=\beta\,\delta_{a,-b}\frac{\langle\{\tilde x,y\}Q\rangle}{D_a}+\{y,[x,Q]\}\,\frac{h^2+ab}{D_aD_b}. \tag{9}$$

### The four-point function

With $\nu_4=\nu_1-\nu_2+\nu_3$, define

$$\mathcal G_{\sigma\sigma'}=\int_0^\beta\! d\tau_1d\tau_2d\tau_3\,e^{i(\nu_1\tau_1-\nu_2\tau_2+\nu_3\tau_3)}\langle c_\sigma(\tau_1)c_\sigma^\dagger(\tau_2)c_{\sigma'}(\tau_3)c_{\sigma'}^\dagger(0)\rangle .$$

Let $p=1/(1+e^{-\beta h})$ be the probability of single occupation and $q=1-p$. Applying (8) to the first operator produces five functions of the form (9):

| | $x,\ y$ | $a,\ b$ | $Q$ | $\langle\{\tilde x,y\}Q\rangle$ | $\{y,[x,Q]\}$ |
|---|---|---|---|---|---|
| $R_1$ | $c_\uparrow,\ c_\uparrow^\dagger$ | $\nu_3,\ -\nu_4$ | $Q_0$ | $h^2$ | $0$ |
| $R_2$ | $c_\uparrow^\dagger,\ c_\uparrow$ | $-\nu_2,\ \nu_3$ | $Q_0$ | $-h^2$ | $0$ |
| $R_3$ | $c_\downarrow,\ c_\downarrow^\dagger$ | $\nu_3,\ -\nu_4$ | $Q_0$ | $h^2(q-p)$ | $U$ |
| $R_4$ | $c_\uparrow^\dagger,\ c_\downarrow^\dagger$ | $-\nu_2,\ -\nu_4$ | $Q_1$ | $-2h^2q$ | $-U$ |
| $R_5$ | $c_\uparrow^\dagger,\ c_\downarrow$ | $-\nu_2,\ \nu_3$ | $Q_2$ | $-2h^2p$ | $U$ |

With $D_j=D_{\nu_j}$ and $\delta_{jk}=\delta_{\nu_j\nu_k}$, they enter as

$$D_1\mathcal G_{\uparrow\uparrow}=-\beta(\delta_{12}-\delta_{14})\frac{\nu_1\nu_3}{D_3}+R_1+R_2,\qquad D_1\mathcal G_{\uparrow\downarrow}=-\beta\delta_{12}\frac{\nu_1\nu_3}{D_3}+R_3-R_4+R_5 .$$

Collecting terms gives

$$\mathcal G_{\uparrow\uparrow}=\beta(\delta_{12}-\delta_{14})\frac{h^2-\nu_1\nu_3}{D_1D_3}, \tag{10}$$

$$\mathcal G_{\uparrow\downarrow}=\beta\delta_{12}\frac{h^2(q-p)-\nu_1\nu_3}{D_1D_3}+2\beta h^2\,\frac{q\,\delta_{\nu_1,-\nu_3}-p\,\delta_{14}}{D_1D_2}+U\,\frac{3h^4+\frac12h^2\sum_j\nu_j^2-\nu_1\nu_2\nu_3\nu_4}{D_1D_2D_3D_4}. \tag{11}$$

Set $\nu_1=\nu_2=\nu$ and $\nu_3=\nu_4=\nu'$, multiply by $T$ and subtract $G(\nu)G(\nu')$:

$$\chi_{\uparrow\uparrow}^{\nu\nu'}=\frac{\nu^2-h^2}{D_\nu^2}\delta_{\nu\nu'}+\frac{h^2}{D_\nu D_{\nu'}},$$

$$\chi_{\uparrow\downarrow}^{\nu\nu'}=\frac{2h^2(q\,\delta_{\nu,-\nu'}-p\,\delta_{\nu\nu'})}{D_\nu^2}+\frac{h^2(q-p)}{D_\nu D_{\nu'}}+UT\,\frac{3h^4+h^2(\nu^2+\nu'^2)-\nu^2\nu'^2}{D_\nu^2D_{\nu'}^2}.$$

The terms without a Kronecker symbol are even in $\nu'$ and annihilate antisymmetric vectors. On such vectors $\delta_{\nu,-\nu'}$ acts as $-\delta_{\nu\nu'}$. The eigenvalues are thus $(\nu^2-h^2)/D_\nu^2$ and $-2h^2(p+q)/D_\nu^2$, and $p+q=1$ proves (2).

A binary alloy whose two weights are held fixed under the source has $G=\frac12\sum_\pm(i\nu-\Delta\mp h)^{-1}$. At $\Delta=0$ this gives $-\partial G/\partial\Delta=(\nu^2-h^2)/D_\nu^2$, the diagonal term of $\chi_{\uparrow\uparrow}$. Fixed and thermally adjusting weights therefore share the temperature $T_{\rm FK}$.

## The pole of the fully irreducible vertex

The parquet decomposition writes $F$ as $\Lambda$ plus the parts $F-\Gamma_r$ that are reducible in the direct particle–hole, crossed particle–hole and particle–particle channels. Hence

$$\Lambda=\Gamma_{ph}+\Gamma_{\overline{ph}}+\Gamma_{pp}-2F. \tag{12}$$

Take the element of the Hubbard atom with all spins up and $(\nu_1,\nu_2,\nu_3,\nu_4)=(\pi T,\pi T,-\pi T,-\pi T)$. Its direct term is $(\Gamma_c+\Gamma_s)/2$ at transfer $\omega=0$, which contains $-\Gamma^-_{\pi T}/4$ from the charge channel. Crossing symmetry makes the crossed term $-(\Gamma_c+\Gamma_s)/2$ at $\omega=-2\pi T$. The particle–particle term has total frequency zero, where (10) is diagonal on antisymmetric pair functions with entries proportional to $1/D_\nu$. So $\Gamma_{pp}$ is finite.

For the particle–hole terms, evaluate (10) and (11) at $(\nu,\nu+\omega,\nu'+\omega,\nu')$. Use units with $h=1$, take $\eta=+1$ for charge and $\eta=-1$ for spin, and set

$$\xi=\nu(\nu+\omega),\quad E=D_\nu D_{\nu+\omega}=(\xi+1)^2+\omega^2,\quad \theta=p-q=\tanh\frac\beta2,\quad B=1+2\eta\theta .$$

The block of $\chi$ that is odd under $\nu\to-\nu-\omega$ is diagonal, with entries $(\xi-m)/E$. The even block is the diagonal $(\xi-B)/E$ plus the rank-two term $T\sum_{j,k=0}^1\xi^jM_{jk}\xi'^k/(EE')$, where primes refer to $\nu'$ and

$$M=2\eta\begin{pmatrix}3+\omega^2&1\\1&-1\end{pmatrix}+\beta\delta_{\omega0}(1-\eta\theta)\begin{pmatrix}1&1\\1&1\end{pmatrix}.$$

At $T_{\rm H}$ one has $\xi=3(2n+1)^2$ for $\omega=0$ and $\xi=3(4n^2-1)$ for $\omega=-2\pi T$, with integer $n$. Since $-1<B<3$, no diagonal entry vanishes apart from the charge eigenvalue $\lambda_{\pi T}$. By the Woodbury identity, the even block then has a finite inverse if $\det(1+MS)\ne0$, where

$$S_{jk}=T\sum_\nu\frac{\xi^{j+k}}{E(\xi-B)} .$$

Contour summation gives

$$s_0=T\sum_\nu\frac1E=\frac{\theta}{4+\omega^2}-\frac\beta8(1-\theta^2)\delta_{\omega0},\qquad s_1=T\sum_\nu\frac\xi E=\frac{\theta}{4+\omega^2}+\frac\beta8(1-\theta^2)\delta_{\omega0}.$$

With $\kappa^2=B+\omega^2/4$, it also gives $J=T\sum_\nu(\xi-B)^{-1}$ as $\tan(\beta\kappa/2)/(2\kappa)$ for $\omega=0$ and as $-\cot(\beta\kappa/2)/(2\kappa)$ for $\omega=-2\pi T$. Partial fractions yield

$$S_{00}=\frac{J-s_1-(B+2)s_0}{(B+1)^2+\omega^2},\qquad S_{01}=s_0+BS_{00},\qquad S_{11}=s_1+BS_{01},$$

and substitution gives

$$\det(1+MS)=\frac{(4+\omega^2)(1+2\eta J)}{(B+1)^2+\omega^2}.$$

At $T_{\rm H}$, where $\beta=\pi/\sqrt3$ in these units, the factor $1+2\eta J$ takes these values:

| Channel | $\omega=0$ | $\omega=-2\pi T$ |
|---|---|---|
| charge | 5.11 | 1.26 |
| spin | 0.189 | 1.08 |

None is zero, so no other term of (12) cancels the pole. The chosen element is

$$\Lambda_{\uparrow\uparrow}=-\tfrac14\Gamma^-_{\pi T}+\text{terms finite at }T_{\rm H},$$

with $m=3$ in (3). The parquet approximation sets $\Lambda_{\uparrow\downarrow}=U$ and $\Lambda_{\uparrow\uparrow}=0$. Because $G$ and $F$ fix $\Lambda$ through the Bethe–Salpeter equations and (12), the atom's $G$ and $F$ do not solve the parquet equations with that input near $T_{\rm H}$.

## What each route assumes

**Both routes** assume an isolated orbital at half filling, in equilibrium at $T>0$, with no magnetic field and with the source set to zero after differentiation. They define $\Gamma$ by the matrix inversion (1) and use no expansion in $U$. For the FK atom, the source acts on the mobile electron alone.

**The trace over states** assumes that $H$ is proportional to the parity, so that every fermion operator switches between the same two energies. It uses particle–hole symmetry to separate the odd block, and the cyclic property of the trace to place the times on a circle. It yields the odd block at zero transfer, which establishes (2)–(4).

**The equations of motion** assume that commutation with $H$ closes on $x$ and $\tilde x$, that $Q_0$, $Q_1$ and $Q_2$ are conserved with zero average, and that the correlators are antiperiodic in each fermionic time. The thermal state enters through the single number $p$, which cancels from (2). This route yields the whole two-particle function, (10) and (11). The pole of $\Lambda$ rests on that function together with crossing symmetry and the decomposition (12).